# Hysteresis loss of a ferroelectric film in one full cycle

## Problem

A ferroelectric film 10 nm thick fills a square capacitor of side 100 nm. Its coercive field is $E_c=1$ MV/cm and its remanent polarization is $P_r=20$ uC/cm². The film is driven slowly from one saturated state to the other and back.

(a) Estimate the energy turned into heat in the film per full cycle.

(b) How does the answer change if the loop is not a rectangle?

(c) How much energy does a circuit dissipate when it drives the film with a square wave of ±2 V?

(d) Does the estimate also hold in a transistor gate stack, where a thin layer of silicon dioxide lies in series with the film?

Take a relative permittivity of 30 for the linear part of the film's response, a rough value.

## Solution

### (a) The work done in a closed loop

Let $A$ be the area of the capacitor and $d$ the film thickness. The field $E$ is taken as uniform and positive when it points from the upper electrode to the lower one, so the voltage of the upper electrode relative to the lower is $V=Ed$. The displacement $D$ has the same positive direction, and the free charge on the upper electrode is $Q=AD$. Leakage through the film is left out for now.

When the source moves a charge $dQ$ to the upper electrode it does the work

$$
V\,dQ=(Ed)(A\,dD)=Ad\,E\,dD .
$$

The work per volume is therefore $E\,dD$. After a full cycle at a fixed surrounding temperature the film is back in its initial state, and its internal energy has its initial value. By energy conservation, the net work of the cycle has left the film as heat:

$$
W=Ad\oint E\,dD .
$$

Now split the displacement into a linear part and a switching part, $D=\varepsilon E+P$, where $\varepsilon$ is the linear permittivity and $P$ the switching polarization. Then

$$
\oint E\,dD=\varepsilon\oint E\,dE+\oint E\,dP .
$$

The first integral is the change of $E^2/2$ around a closed path, which is zero. The linear part stores energy and gives it back. It adds nothing to the loss, and only $\oint E\,dP$ remains.

The estimate takes the switching loop to be a rectangle. As the field rises, $P$ stays at $-P_r$ until $E=+E_c$ and then jumps to $+P_r$. As the field falls, $P$ stays at $+P_r$ until $E=-E_c$ and then jumps back. On the flat parts $dP=0$. The two jumps give

$$
\oint E\,dP=(+E_c)(+2P_r)+(-E_c)(-2P_r)=4P_rE_c .
$$

Both terms are positive, because the polarization always jumps in the direction of the field. Hence

$$
W=4P_rE_c\,Ad .
$$

For the numbers, note that 1 MV/cm times 1 uC/cm² is 1 J/cm³. The loss density is

$$
4P_rE_c=4\times20\times1\ \text{J/cm}^3=80\ \text{J/cm}^3 .
$$

The volume is $100\times100\times10=10^5$ nm³, and 1 nm³ is $10^{-21}$ cm³, so

$$
W=80\ \text{J/cm}^3\times10^{-16}\ \text{cm}^3=8\times10^{-15}\ \text{J}=8\ \text{fJ}.
$$

The same result follows from charge and voltage. Each reversal moves the charge $2P_rA=4$ fC through the coercive voltage $E_cd=1$ V, which costs 4 fJ. A full cycle has two reversals. If the given 20 uC/cm² were the whole swing $2P_r$ instead of $P_r$, the answer would be halved, so it matters which of the two a data sheet states.

The drive must exceed the coercive field. In this sharp model a field amplitude of $0.9E_c$ switches nothing, and the loss is zero.

### (b) Loops that are not rectangles

**A spread of switching fields.** A film made of many grains need not switch all at once. Suppose that each region switches up at its own field $E_\uparrow>0$ and down at its own field $E_\downarrow<0$, and that the drive exceeds them all. All regions have the same $P_r$ and feel the same applied field. One region then has the loop area

$$
E_\uparrow(2P_r)+E_\downarrow(-2P_r)=2P_r(E_\uparrow-E_\downarrow).
$$

Half the distance between the two switching fields is the region's half-width, $h=(E_\uparrow-E_\downarrow)/2$. Averaging over the volume, with the average written as $\langle\ \rangle$, gives

$$
\frac{W}{Ad}=2P_r\langle E_\uparrow-E_\downarrow\rangle=4P_r\langle h\rangle .
$$

The spread does not alter the loss if $E_c$ is understood as the mean half-width. An internal bias field shifts $E_\uparrow$ and $E_\downarrow$ by the same amount and cancels in the difference. The signs required of $E_\uparrow$ and $E_\downarrow$ ensure that no region switches back before the field reaches zero, so the remanence is still the full $P_r$.

As a test, the loop was simulated with half-widths spread evenly over a range of 1 MV/cm around a mean of 1 MV/cm, and with bias fields up to ±0.3 MV/cm. At a drive of 2 MV/cm the loss is again 8.00 fJ.

The coercive field is often read from a measured loop as the field at which $D=0$. For a slanted loop this is not the mean half-width. Let the upward switching fields have the uniform density $1/w$ near the centre of their distribution, which is symmetric about $E_c$. Half of the regions have switched at $E=E_c$, so $P=0$ there, and nearby

$$
P=\frac{2P_r}{w}(E-E_c).
$$

Setting $D=\varepsilon E+P=0$ and collecting the terms in $E$ gives

$$
E\left(\varepsilon+\frac{2P_r}{w}\right)=\frac{2P_rE_c}{w},
\qquad
E_{D=0}=\frac{E_c}{1+\varepsilon w/(2P_r)} .
$$

With $w=1$ MV/cm, $\varepsilon w=2.66$ uC/cm² and $2P_r=40$ uC/cm², so $E_{D=0}=0.94$ MV/cm. The simulated loop crosses zero at the same value. Using this field in the rectangular formula would give 7.5 fJ, about 6 percent below the loss in this example. The safest course is to integrate the measured loop.

**A smooth loop.** A uniform film may instead follow the Landau relation $E=-aP+bP^3$, with $a$ and $b$ positive. At $E=0$ the stable states have $P_r=\sqrt{a/b}$. The slope $dE/dP=-a+3bP^2$ vanishes at $P=\pm P_r/\sqrt3$, where a branch loses its stability. The size of the field there is

$$
E_c=\frac{aP_r}{\sqrt3}-\frac{bP_r^3}{3\sqrt3}
=\frac{aP_r}{\sqrt3}\left(1-\frac13\right)=\frac{2aP_r}{3\sqrt3},
$$

where $bP_r^2=a$ was used. With $p=P/P_r$ and $e=E/E_c$ the relation becomes

$$
e=k(p^3-p),\qquad k=\frac{aP_r}{E_c}=\frac{3\sqrt3}{2}.
$$

On a stable branch, $e\,dp$ is the change of the energy function

$$
g(p)=k\left(\frac{p^4}{4}-\frac{p^2}{2}\right).
$$

In the upward jump, $e=1$ is fixed and $p$ goes from $-1/\sqrt3$ to $2/\sqrt3$. The end point satisfies the relation, since $k(8/(3\sqrt3)-2/\sqrt3)=k\cdot2/(3\sqrt3)=1$. The work supplied in the jump is $1\times\sqrt3$. The stored energy changes by

$$
g\!\left(\tfrac{2}{\sqrt3}\right)-g\!\left(-\tfrac{1}{\sqrt3}\right)
=k\left(-\frac29+\frac{5}{36}\right)=-\frac{k}{12}=-\frac{\sqrt3}{8}.
$$

The heat is the work minus the gain in stored energy, $\sqrt3+\sqrt3/8=9\sqrt3/8$. The downward jump gives the same by symmetry. In units of $P_rE_c$ the cycle therefore loses $9\sqrt3/4$, against 4 for the rectangle. The ratio is

$$
\frac{9\sqrt3}{16}=0.974,
$$

and the loss is 7.8 fJ. At the same $P_r$ and $E_c$, replacing the rectangle by this smooth loop changes the estimate by less than 3 percent.

**A faster cycle.** The Landau model also shows where the heat arises. Let friction oppose the change of polarization. For a sinusoidal drive with phase $\theta$,

$$
\gamma\frac{dp}{d\theta}=e-k(p^3-p),
$$

where $\gamma$ is a dimensionless damping that grows in proportion to the drive frequency. Multiplying by $dp/d\theta$ and moving the last term to the left gives

$$
e\frac{dp}{d\theta}=\gamma\left(\frac{dp}{d\theta}\right)^2+\frac{dg}{d\theta}.
$$

Over a settled cycle the last term integrates to zero, and the electrical work equals the frictional heat. For a field amplitude of $2E_c$, the computed work and heat agree at 8.44 fJ for $\gamma=0.01$ and at 9.38 fJ for $\gamma=0.04$. Between these two values faster driving costs more, because the field has risen further by the time the polarization turns over. This trend does not continue without limit. At the same field amplitude the heat per cycle peaks between 15 and 16 fJ near $\gamma=1$ and then drops, at first while the polarization still turns over. By $\gamma=3$ the polarization no longer changes sign. At much larger $\gamma$ still, $p$ only oscillates slightly about one of its stable values with $dp/d\theta\approx e/\gamma$, and the heat per cycle falls as $1/\gamma$.

### (c) What the circuit dissipates

Let a source switch between $+V_a$ and $-V_a$, with a resistor between source and film. Each half period is long enough for the film to switch and charge fully. For the rectangular loop the final charge on the upper electrode is then

$$
Q_a=A\left(P_r+\frac{\varepsilon V_a}{d}\right)
$$

or its negative. Each reversal moves $2Q_a$ through the source at voltage $V_a$, so the source supplies $2V_aQ_a$. The total per cycle is

$$
W_{\text{total}}=4V_aA\left(P_r+\frac{\varepsilon V_a}{d}\right).
$$

At 2 V the field is 2 MV/cm and the linear part is 5.31 uC/cm². With $A=10^{-10}$ cm²,

$$
W_{\text{total}}=4\times2\ \text{V}\times10^{-10}\ \text{cm}^2\times25.31\ \text{uC/cm}^2=20.25\ \text{fJ}.
$$

Suppose that the resistor, and not the film's own kinetics, limits the speed of switching. A film with the rectangular loop then still takes its 8 fJ, since its polarization reverses at the coercive voltage $V_c=E_cd$. The resistor takes the difference,

$$
4(V_a-V_c)AP_r+\frac{4A\varepsilon V_a^2}{d}=8.00+4.25=12.25\ \text{fJ}.
$$

The first term is the excess voltage acting on the switching charge, and the second is the cost of charging the linear capacitance abruptly. A time-stepped simulation of the circuit gives 8.00 fJ in the film and 12.25 fJ in the resistor. The resistance sets the duration of the reversal but does not enter the totals. For this film a slow voltage ramp lowers the current, and with it the resistor's share, while the film's hysteresis loss remains. This division of the heat depends on the switching model. A uniform Landau film as in part (b), whose reversal is limited by the resistor, passes slowly along its unstable branch and dissipates almost nothing itself. The heat then appears in the resistor, even under a slow ramp.

### (d) The gate stack

Put a linear layer of thickness $t_i$ and permittivity $\varepsilon_i$ in series with the film. With no charge at the interface, $D$ is the same in both, and the total voltage is $V=Ed+Dt_i/\varepsilon_i$. The work per area in a cycle is

$$
\oint V\,dD=d\oint E\,dD+\frac{t_i}{\varepsilon_i}\oint D\,dD .
$$

The last integral is zero, so the layer itself adds no loss. It may, however, change or prevent the film's loop. For the uniform Landau film of part (b), 1 nm of silicon dioxide makes $V$ rise monotonically with $P$, and the static hysteresis disappears. Breakdown is a further obstacle. At $D=P_r$ the field in silicon dioxide, with relative permittivity 3.9, would be

$$
\frac{P_r}{\varepsilon_i}=57.9\ \text{MV/cm},
$$

or 5.8 V across a layer of 1 nm. The breakdown field is roughly 10 MV/cm. The full loop is therefore impossible in this stack unless charge collects at the interface and screens the layer.

Without such charge, breakdown limits the displacement to $D_m=3.45$ uC/cm². To find the loss at this limit, let the film consist of many regions that all switch at $\pm E_c$, so that it can switch in part. The regions are taken to be much narrower than the oxide is thick, so that most of the oxide responds to their average displacement. Close to the interface, stray fields of several MV/cm remain however fine the regions are. They are ignored here. Start at $D=-D_m$ and $E=-E_c$, and raise $D$. At first the field goes from $-E_c$ to $+E_c$ without switching, which takes up $2\varepsilon E_c$ of the total change $2D_m$. The rest is switching at $E=E_c$:

$$
\Delta P=2(D_m-\varepsilon E_c).
$$

The return path is the mirror image. The loss is

$$
W_m=2E_c\,\Delta P\,Ad=4E_c(D_m-\varepsilon E_c)Ad,
$$

valid for $\varepsilon E_c<D_m<P_r+\varepsilon E_c$. With $\varepsilon E_c=2.66$ uC/cm² this is 0.32 fJ, and a simulation with $D$ swept between $\pm D_m$ agrees. The result is a small difference of two rough numbers: a 10 percent change in $D_m$ moves it by about 40 percent. Within this model the loss is in any case below $4E_cD_mAd=1.4$ fJ, whatever the film's permittivity, so the conclusion that it lies far below 8 fJ is more secure than the value itself.

For a 1 nm oxide the averaging needs regions about 0.5 nm wide or less, roughly one lattice constant. Regions in a real film are wider than that. Alternating stripes of $\pm P_r$ only 5 nm wide already put about 11 MV/cm in the middle of the oxide under the centre of a stripe. The limiting case is a region much wider than both layers are thick. The oxide under a wide region then feels that region's own polarization, not the average. With both electrodes at the same voltage, the oxide field under a wide region with polarization $P_r$ would be

$$
\frac{P_r}{\varepsilon_i+\varepsilon t_i/d}=33\ \text{MV/cm},
$$

which is above breakdown even if up and down regions balance and the average displacement is zero. The film itself would feel 3.3 MV/cm against its polarization, well above $E_c$, so without interface charge such a region could not keep the polarization $P_r$ at all. The value of 0.32 fJ therefore describes an idealized film with very fine regions and is not a prediction for a real gate stack.

The silicon sets a similar demand. Balancing $P_r$ takes $1.25\times10^{14}$ electrons per cm², about ten times the density of a strong inversion layer, which is roughly $10^{13}$ per cm². The 8 fJ thus belongs to a film between metal electrodes, or to a stack in which other charge completes the balance. Moving that charge in and out of traps may dissipate energy of its own, which is not included here.

## A few cases

Film size, $P_r$ and the low-frequency $E_c$ are the same in all rows.

| Case | Heat (fJ) |
|---|---:|
| Rectangular loop, film alone | 8.0 |
| Spread of switching fields, same mean | 8.0 |
| Static Landau loop | 7.8 |
| $E_c$ raised by a factor 1.41 | 11.3 |
| Film and resistor, ±2 V square wave | 20.25 |
| Oxide in series, no interface charge, very fine regions | 0.32 |

## The real film

The parameters are rough typical values for ferroelectric hafnium zirconium oxide. The loss is proportional to both $P_r$ and $E_c$, so a 10 percent change in either moves it by 0.8 fJ. The assumption of a slow cycle can matter more than the difference between the rectangular and the Landau loop. If $E_c$ grows as the 0.05 power of frequency, an assumed weak law, it rises by a factor of 1.41 between 1 kHz and 1 MHz. At fixed $P_r$ and loop shape the loss becomes 11.3 fJ. A drive of 2 MV/cm still exceeds this raised $E_c$, but it would no longer switch every region of the spread film in part (b). There is limited room to drive harder, since film breakdown lies at roughly 4 MV/cm.

Leakage is negligible in a fast cycle. A rough current density of $10^{-5}$ A/cm², flowing at 2 V for a whole 1 us cycle, dissipates $2\times10^{-6}$ fJ. This energy grows in proportion to the cycle time. In a cycle of 1 s it would reach 2 fJ and could no longer be neglected.

Heating deserves a closer look, because 80 J/cm³ is a large energy density. With a rough heat capacity of $c=2.7$ J/(cm³ K), a film that kept all its heat would warm by $80/2.7=30$ K per cycle. To see how fast the heat leaves, let one face be insulated and the other held cold by its electrode. The slowest temperature profile is $\cos(\pi x/2d)$, with $x$ measured from the insulated face. It has zero slope at $x=0$ and vanishes at $x=d$. Inserting it in the heat equation $c\,\partial T/\partial t=\kappa\,\partial^2T/\partial x^2$ gives the decay time

$$
\tau=\frac{c}{\kappa}\left(\frac{2d}{\pi}\right)^2=\frac{4cd^2}{\pi^2\kappa}=0.11\ \text{ns}
$$

for a rough conductivity of $\kappa=1$ W/(m K). The heat is released during the reversals, so their duration is what must be compared with $\tau$. A reversal that takes 0.1 us is about nine hundred times longer than $\tau$, and the film then stays close to the electrode temperature. This assumes that the electrode is a good heat sink and that the interface conducts heat well. During a reversal as short as $\tau$, the film would warm by roughly 10 K, and its temperature could no longer be treated as constant.

The numerical output lists most of the values used here.

## Numbers as computed

```
thickness: 10 nm, side: 100 nm
film volume: 1e+05 nm^3
coercive field: 1.0 MV/cm
remanence: 20.0 uC/cm^2
relative permittivity (rough): 30
coercive voltage: 1.00 V
charge per reversal 2 Pr A: 4.00 fC
loss density 4 Pr Ec: 80.0 J/cm^3
loss per cycle, formula: 8.000 fJ
loss per cycle, sharp loop: 7.998 fJ
same in eV: 4.99e+04 eV
loss / kT at 300 K: 1.93e+06
loss at 0.9 Ec drive: 0.000 fJ
spread of half-widths, full width: 1.0 MV/cm
bias fields up to +/-: 0.3 MV/cm
loss, spread loop: 7.998 fJ
field read at D=0, simulated: 0.940 MV/cm
field read at D=0, formula: 0.938 MV/cm
loss if that field is used: 7.52 fJ
Landau loop / rectangle: 0.9741
static Landau loss: 7.79 fJ
reduced damping, slow and fast: 0.01, 0.04
damped Landau work, slow: 8.441 fJ
damped Landau heat, slow: 8.441 fJ
damped Landau work, fast: 9.381 fJ
damped Landau heat, fast: 9.381 fJ
assumed rate exponent of Ec: 0.05
Ec factor, 1 kHz to 1 MHz: 1.41
loss with that factor: 11.3 fJ
square-wave drive: 2.0 V
drive field: 2.0 MV/cm
film breakdown (rough): 4 MV/cm
linear part eps*E at drive: 5.31 uC/cm^2
supply energy per cycle, formula: 20.25 fJ
heat in film, simulated: 8.00 fJ
heat in resistor, simulated: 12.25 fJ
assumed leakage: 1e-05 A/cm^2
leakage bound, 1 us cycle: 2.0e-06 fJ
heat capacity (rough): 2.7 J/(cm^3 K)
heat conductivity (rough): 1.0 W/(m K)
adiabatic rise per cycle: 29.6 K
cooling time: 0.11 ns
electrons to balance Pr: 1.25e+14 /cm^2
SiO2 relative permittivity: 3.9
SiO2 field at D=Pr: 57.9 MV/cm
SiO2 thickness: 1.0 nm
SiO2 voltage at D=Pr: 5.79 V
SiO2 breakdown (rough): 10 MV/cm
D at SiO2 breakdown: 3.45 uC/cm^2
linear part eps*Ec: 2.66 uC/cm^2
loss at that D limit, simulated: 0.319 fJ
loss at that D limit, formula: 0.319 fJ
```
